# Fringe Phase and Displacement Ambiguity for a Buried Strained Layer: a numerical check

```python
"""
X-ray fringes from a cap displaced by a buried strained layer.
Result under test: the cap wave is shifted by 2*pi*u/d at the substrate
reflection, the visible fringes by pi*(u mod d)/d, and the fringe phase fixes
u only modulo d. The intensity law is, with Q = 2*pi/d + q and psi = Q*t_L,
 I = [1 + 4(1-g)^2 s^2 - 4(1-g) s sin(q*t_C + psi/2)] / [4 sin^2(q*d/2)],
 s = sin(psi/2), g = rho*sin(Q*d/2)/sin(Q*d_L/2).
d, d_L: plane spacings of substrate/cap and layer; N, M: planes in layer, cap;
t_L = N*d_L, t_C = M*d; u = N*(d_L-d); rho: layer/substrate scattering ratio.
Lengths are in nm and q in 1/nm. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants, optimize

r_e = constants.physical_constants["classical electron radius"][0] * 1e9
wavelength = 0.154
a_sub, a_inas = 0.5653, 0.6058
c11_gaas, c12_gaas, c11_inas, c12_inas = 119.0, 54.0, 83.0, 45.0
f_ga, f_as, f_in = 20.0, 22.0, 34.0
absorption = 4.0e-5          # intensity absorption, 1/nm
x_in, N, M = 0.20, 60, 1060
d = a_sub / 4
Q_B = 2 * np.pi / d
sin_theta = wavelength / (2 * d)
cos_theta = np.sqrt(1 - sin_theta**2)


def elastic(x):
    a_free = a_sub + x * (a_inas - a_sub)
    c11 = c11_gaas + x * (c11_inas - c11_gaas)
    c12 = c12_gaas + x * (c12_inas - c12_gaas)
    return a_free, c11, c12, a_sub / a_free - 1


def layer_spacing(x):
    a_free, c11, c12, strain = elastic(x)
    return a_free * (1 - 2 * c12 / c11 * strain) / 4


def scattering_ratio(x):
    return (f_ga + x * (f_in - f_ga) + f_as) / (f_ga + f_as)


def formula_intensity(q, n_layer, d_layer, n_cap, rho):
    Q = Q_B + q
    g = rho * np.sin(Q * d / 2) / np.sin(Q * d_layer / 2)
    psi = Q * n_layer * d_layer
    s = np.sin(psi / 2)
    pattern = (1 + 4 * (1 - g)**2 * s**2
               - 4 * (1 - g) * s * np.sin(q * n_cap * d + psi / 2))
    return pattern / (4 * np.sin(q * d / 2)**2)


def plane_wave_sum(q, spacings, weights):
    z = np.cumsum(spacings) - spacings / 2
    return np.exp(1j * np.outer(Q_B + q, z)) @ weights


def direct_intensity(q, spacings, weights):
    substrate = 1 / (2j * np.sin((Q_B + q) * d / 2))
    return np.abs(substrate + plane_wave_sum(q, spacings, weights))**2


def stack(n_layer, d_layer, n_cap, rho):
    spacings = np.r_[np.full(n_layer, d_layer), np.full(n_cap, d)]
    weights = np.r_[np.full(n_layer, rho), np.ones(n_cap)]
    return spacings, weights


def circular_gap(value, target, period):
    return (value - target + period / 2) % period - period / 2


def fit_displacement(q, intensity):
    """Fit phase, cap thickness, scale and smooth contrast; return u mod d."""
    y = intensity * 4 * np.sin(q * d / 2)**2
    y = y / np.mean(y)

    def residual(p):
        scale, phase, cap_change, slope, curve = p
        psi = phase + q * N * d
        s = np.sin(psi / 2)
        c = 1 + slope * q + curve * q**2
        angle = q * (M * d + cap_change) + psi / 2
        return scale * (1 + 4 * c**2 * s**2 - 4 * c * s * np.sin(angle)) - y

    best = None
    for phase in np.arange(8) * np.pi / 4 + 0.3:
        trial = optimize.least_squares(residual, [0.4, phase, 0, 0, 0],
                                       x_scale=[0.1, 0.5, 3, 1, 10],
                                       max_nfev=200)
        if best is None or trial.cost < best.cost:
            best = trial
    return (best.x[1] % (2 * np.pi)) / (2 * np.pi) * d


# Elastic response: minimize the energy instead of using the strain formula.
a_free, c11, c12, strain_par = elastic(x_in)
energy = lambda ez: (c11 * (2 * strain_par**2 + ez**2) / 2
                     + c12 * (strain_par**2 + 2 * strain_par * ez))
strain_perp = optimize.minimize_scalar(energy, bracket=(-0.05, 0.05)).x
d_L = layer_spacing(x_in)
assert abs(a_free * (1 + strain_perp) / 4 - d_L) < 1e-6
rho = scattering_ratio(x_in)
t_L, t_C = N * d_L, M * d
u = N * (d_L - d)

# Intensity law against an explicit sum over all planes. The endless substrate
# is summed with weak damping, which is then extrapolated to zero.
q_test = np.r_[np.linspace(-0.25, -0.03, 6), np.linspace(0.03, 0.25, 6)]
depth_index = np.arange(800000) + 0.5


def damped_substrate(q, damping):
    return np.exp(-(1j * (Q_B + q) * d + damping) * depth_index).sum()


eta = 2e-5
substrate_sum = np.array([2 * damped_substrate(q, eta)
                          - damped_substrate(q, 2 * eta) for q in q_test])
explicit = np.abs(substrate_sum
                  + plane_wave_sum(q_test, *stack(N, d_L, M, rho)))**2
law_error = np.max(np.abs(
    formula_intensity(q_test, N, d_L, M, rho) / explicit - 1))
assert law_error < 1e-3

# Fringe shift measured by harmonic regression for a very thin buried layer.
thin_N, thick_M = 8, 20000
q_one = np.linspace(1, 2, 60) * 2 * np.pi / (thick_M * d)
basis = np.c_[np.ones_like(q_one), np.cos(q_one * thick_M * d),
              np.sin(q_one * thick_M * d)]
half_shift = {}
for cycles in (0.20, 0.35, 0.60, 1.35):
    curve = direct_intensity(
        q_one, *stack(thin_N, d * (1 + cycles / thin_N), thick_M, 1.0))
    coeff = np.linalg.lstsq(basis, curve * 4 * np.sin(q_one * d / 2)**2,
                            rcond=None)[0]
    half_shift[cycles] = np.arctan2(-coeff[1], -coeff[2])
    assert abs(half_shift[cycles] - np.pi * (cycles % 1)) < 0.02

# Other compositions whose displacement differs by one plane spacing.
displacement = lambda x: N * (layer_spacing(x) - d)
aliases = {0: x_in}
for k in (-1, 1):
    aliases[k] = optimize.brentq(
        lambda x: displacement(x) - u - k * d, 0.001, 0.7)
q_fit = np.r_[np.linspace(-0.10, -0.015, 150), np.linspace(0.015, 0.10, 150)]
fitted = {}
for k, x in aliases.items():
    data = direct_intensity(
        q_fit, *stack(N, layer_spacing(x), M, scattering_ratio(x)))
    fitted[k] = fit_displacement(q_fit, data)
    assert abs(circular_gap(fitted[k], u, d)) < 0.02 * d


# How far the whole intensity curve, not just its phase, changes. Each range
# leaves out the points closest to the substrate peak, where the change can be
# larger; the printed value is the largest one on the grid.
def largest_change(q, new_spacing, new_rho, old_rho):
    old = formula_intensity(q, N, d_L, M, old_rho)
    return np.max(np.abs(formula_intensity(q, N, new_spacing, M, new_rho)
                         / old - 1))


q_near = np.r_[np.linspace(-0.03, -0.005, 100), np.linspace(0.005, 0.03, 100)]
silent_change = largest_change(q_near, d_L + d / N, 0.0, 0.0)
full_change = largest_change(q_near, d_L + d / N, rho, rho)
half_change = largest_change(q_near, d_L + d / (2 * N), rho, rho)
wide_change = largest_change(q_fit, d_L + d / N, rho, rho)
assert silent_change < 0.05
assert full_change < 0.5 * half_change

# Peak of the layer wave alone, found from its plane sum. In the total intensity
# interference with the substrate and cap waves shifts this peak or hides it.
q_peak_grid = np.linspace(-3, -0.2, 5601)
layer_peak = {}
for k, x in aliases.items():
    spacing = layer_spacing(x)
    wave = plane_wave_sum(q_peak_grid, np.full(N, spacing), np.ones(N))
    layer_peak[k] = q_peak_grid[np.argmax(np.abs(wave))]
    assert abs(-layer_peak[k] * N * spacing
               - 2 * np.pi * displacement(x) / d) < 0.01


# Zincblende stack with lateral atom positions, for two reflections.
lateral = [[(0, 0), (.5, .5)], [(.25, .25), (.75, .75)],
           [(.5, 0), (0, .5)], [(.75, .25), (.25, .75)]]


def cap_phase(hkl, spacing):
    def four_planes(first, z_start):
        total = 0
        for i in range(4):
            j = first + i
            z = (z_start + (i + 0.5) * d) / a_sub
            f_atom = f_ga if j % 2 == 0 else f_as
            for px, py in lateral[j % 4]:
                total += f_atom * np.exp(
                    2j * np.pi * (hkl[0] * px + hkl[1] * py + hkl[2] * z))
        return total
    return np.angle(four_planes(N, N * spacing) / four_planes(-4, -4 * d))


phases = {}
for k, x in aliases.items():
    for hkl in ((0, 0, 4), (1, 1, 5)):
        value = cap_phase(hkl, layer_spacing(x))
        expected = 2 * np.pi * hkl[2] * displacement(x) / a_sub
        assert abs(circular_gap(value, expected, 2 * np.pi)) < 1e-8
        phases[k, hkl[2]] = np.degrees(value) % 360

# Multiple scattering and absorption: join identical slabs, then the stack.
# The error in u found here is for this fit, with the origin of q known exactly.
# Taking the highest point of the substrate peak as origin can cost far more,
# about a hundredth of a nanometre.
plane_reflection = (r_e * wavelength * 4 * (f_ga + f_as)
                    / (4 * a_sub**2 * sin_theta))


def join(top, bottom):
    r1, t1 = top
    r2, t2 = bottom
    loop = 1 - r1 * r2
    return r1 + t1**2 * r2 / loop, t1 * t2 / loop


def slab(q, count, spacing, strength):
    path = np.exp(1j * (Q_B + q) * spacing / 2)
    loss = np.exp(-absorption * spacing / (2 * sin_theta))
    unit = (-1j * strength * path, np.sqrt(1 - strength**2) * loss * path)
    result = None
    while count:
        if count & 1:
            result = unit if result is None else join(result, unit)
        unit = join(unit, unit)
        count >>= 1
    return result


half_width = 2 * plane_reflection / d
check = np.abs(slab(np.array([0.0, 5 * half_width]), 2**21, d,
                    plane_reflection)[0])**2
assert check[0] > 0.8 and check[1] < 0.05
bottom = slab(q_fit, 2**21, d, plane_reflection)
middle = slab(q_fit, N, d_L, rho * plane_reflection)
top = slab(q_fit, M, d, plane_reflection)
dynamic_curve = np.abs(join(top, join(middle, bottom))[0])**2
dynamic_error = circular_gap(fit_displacement(q_fit, dynamic_curve), u, d)
assert abs(dynamic_error) < 0.02 * d

# Indium segregation: a fraction of surface indium passes to each new layer.
carry = 0.8
ml = np.arange(1, (N + M) // 2 + 1)
well_ml = N // 2
profile = np.where(ml <= well_ml, x_in * (1 - carry**ml),
                   x_in * (1 - carry**well_ml)
                   * carry**np.maximum(ml - well_ml, 0))
graded_spacing = np.repeat(layer_spacing(profile), 2)
graded_weight = np.repeat(scattering_ratio(profile), 2)
u_graded = np.sum(graded_spacing - d)
graded_fit = fit_displacement(
    q_fit, direct_intensity(q_fit, graded_spacing, graded_weight))
graded_error = circular_gap(graded_fit, u_graded, d)
assert abs(graded_error) < 0.05 * d

# Refraction difference, thickness steps and dislocation threshold. Only the size
# of the refraction phase is computed; it reduces the cap phase. The threshold
# is for a pair of dislocations in the capped layer; a single dislocation has a
# lower one, above all while the layer grows uncapped.
density_sub = 4 * (31 + 33) / a_sub**3
density_layer = (4 * (49 * x_in + 31 * (1 - x_in) + 33)
                 / (a_sub**2 * 4 * d_L))
delta_change = r_e * wavelength**2 * (density_layer - density_sub) / (2*np.pi)
refraction_phase = 4 * np.pi * delta_change * t_L / (wavelength * sin_theta)
step_phase = Q_B * 2 * (d_L - d)
burgers, poisson = a_sub / np.sqrt(2), c12 / (c11 + c12)
critical = 20.0
for _ in range(200):         # capped layer: a dislocation at each interface
    critical = (burgers * (1 - poisson / 4) * (np.log(critical / burgers) + 1)
                / (4 * np.pi * abs(strain_par) * (1 + poisson) * 0.5))
assert t_L < critical

fringe_q = 2 * np.pi / (t_C + t_L / 2)
fringe_angle = np.degrees(wavelength * fringe_q
                          / (4 * np.pi * cos_theta)) * 3600
print(f"inputs: wavelength {wavelength} nm, indium fraction {x_in}")
print(f"lattice constants GaAs, InAs: {a_sub}, {a_inas} nm")
print(f"C11, C12 GaAs: {c11_gaas}, {c12_gaas} GPa")
print(f"C11, C12 InAs: {c11_inas}, {c12_inas} GPa")
print(f"scattering factors Ga, As, In: {f_ga}, {f_as}, {f_in} electrons")
print(f"planes in layer, cap: {N}, {M}")
print(f"free layer lattice constant: {a_free:.4f} nm")
print(f"layer C11, C12: {c11:.1f}, {c12:.1f} GPa")
print(f"in-plane, normal strain: {100*strain_par:.3f}, "
      f"{100*strain_perp:.3f} %")
print(f"spacing d, d_L: {d:.5f}, {d_L:.5f} nm")
print(f"layer, cap thickness: {t_L:.3f}, {t_C:.2f} nm")
print(f"scattering ratio rho: {rho:.4f}")
print(f"Q_B: {Q_B:.3f} 1/nm; Bragg angle: "
      f"{np.degrees(np.arcsin(sin_theta)):.2f} deg")
print(f"cap displacement u: {u:.4f} nm = {u/d:.4f} d")
print(f"u modulo d: {u % d:.4f} nm")
print(f"cap wave phase: total {360*u/d:.1f} deg, "
      f"modulo 360: {360*(u/d % 1):.1f} deg")
print(f"visible fringe shift, u modulo d: {180*(u/d % 1):.1f} deg")
print(f"fringe spacing: {fringe_q:.5f} 1/nm = {fringe_angle:.1f} arcsec")
print(f"largest relative error of intensity law: {law_error:.1e}")
for cycles, value in half_shift.items():
    print(f"thin-layer test u/d={cycles:.2f}: fringe shift "
          f"{np.degrees(value):.2f} deg")
for k, x in aliases.items():
    print(f"branch {k:+d}: x={x:.4f}, u={displacement(x):.4f} nm, "
          f"fit={fitted[k]:.4f} nm")
    print(f"  phase 004 {phases[k,4]:.1f}, 115 {phases[k,5]:.1f} deg; "
          f"layer peak q={layer_peak[k]:.3f} 1/nm")
print(f"curve change, u+d, silent layer, |q|<=0.03: {100*silent_change:.2f} %")
print(f"curve change, u+d, real layer, |q|<=0.03: {100*full_change:.1f} %")
print(f"curve change, u+d/2, real layer, |q|<=0.03: {100*half_change:.1f} %")
print(f"curve change, u+d, real layer, |q|<=0.10: {100*wide_change:.1f} %")
print("fit range: 0.015 <= |q| <= 0.10 1/nm")
print(f"total-reflection half width: {half_width:.5f} 1/nm")
print(f"absorption coefficient: {absorption*1000:.3f} 1/um")
print(f"u error from multiple scattering, absorption: {dynamic_error:.5f} nm")
print(f"segregation carry fraction: {carry}")
print(f"graded-layer displacement: {u_graded:.4f} nm")
print(f"u error from segregation: {graded_error:.5f} nm")
print(f"layer refraction phase: {np.degrees(refraction_phase):.3f} deg")
print(f"cap phase per monolayer step: {np.degrees(step_phase):.1f} deg")
print(f"critical thickness of capped layer: {critical:.1f} nm")
print("finished without a failed check")
```

Output:

```
inputs: wavelength 0.154 nm, indium fraction 0.2
lattice constants GaAs, InAs: 0.5653, 0.6058 nm
C11, C12 GaAs: 119.0, 54.0 GPa
C11, C12 InAs: 83.0, 45.0 GPa
scattering factors Ga, As, In: 20.0, 22.0, 34.0 electrons
planes in layer, cap: 60, 1060
free layer lattice constant: 0.5734 nm
layer C11, C12: 111.8, 52.2 GPa
in-plane, normal strain: -1.413, 1.319 %
spacing d, d_L: 0.14133, 0.14524 nm
layer, cap thickness: 8.714, 149.80 nm
scattering ratio rho: 1.0667
Q_B: 44.459 1/nm; Bragg angle: 33.01 deg
cap displacement u: 0.2350 nm = 1.6625 d
u modulo d: 0.0936 nm
cap wave phase: total 598.5 deg, modulo 360: 238.5 deg
visible fringe shift, u modulo d: 119.3 deg
fringe spacing: 0.04076 1/nm = 122.9 arcsec
largest relative error of intensity law: 3.6e-05
thin-layer test u/d=0.20: fringe shift 36.12 deg
thin-layer test u/d=0.35: fringe shift 63.13 deg
thin-layer test u/d=0.60: fringe shift 108.15 deg
thin-layer test u/d=1.35: fringe shift 63.12 deg
branch +0: x=0.2000, u=0.2350 nm, fit=0.0936 nm
  phase 004 238.5, 115 28.1 deg; layer peak q=-1.198 1/nm
branch -1: x=0.0804, u=0.0936 nm, fit=0.0936 nm
  phase 004 238.5, 115 298.1 deg; layer peak q=-0.486 1/nm
branch +1: x=0.3175, u=0.3763 nm, fit=0.0936 nm
  phase 004 238.5, 115 118.1 deg; layer peak q=-1.889 1/nm
curve change, u+d, silent layer, |q|<=0.03: 0.54 %
curve change, u+d, real layer, |q|<=0.03: 1.3 %
curve change, u+d/2, real layer, |q|<=0.03: 230.6 %
curve change, u+d, real layer, |q|<=0.10: 20.4 %
fit range: 0.015 <= |q| <= 0.10 1/nm
total-reflection half width: 0.00148 1/nm
absorption coefficient: 0.040 1/um
u error from multiple scattering, absorption: 0.00002 nm
segregation carry fraction: 0.8
graded-layer displacement: 0.2345 nm
u error from segregation: 0.00033 nm
layer refraction phase: 0.031 deg
cap phase per monolayer step: 20.0 deg
critical thickness of capped layer: 14.4 nm
finished without a failed check
```
